# Reaction-energy errors from neglected weak pairs in local coupled cluster: test program

```python
# Result under test: setting the doubles amplitudes of weak pairs (set W) to zero gives
# an error delta = E_loc - E_c that is positive and extensive, so a recovery
# f = E_loc/E_c > 0.999 does not bound a reaction error delta_B - delta_A by 1 kcal/mol.
# MP2: K=(ia|jb), D=zeroth-order operator, <X,Y>=sum(2X^ab-X^ba)Y^ab, dT=T_loc-T:
#   delta = <dT,D dT> = -sum_W e_ij - <T_W,(D T_loc)_W>.
# Oscillator model (polarizability alpha, frequency w, dipole tensor Td): B=alpha*w*Td/2,
#   A=w+B, ring CCD B+AT+TA+TBT=0, E=tr(BT)/2, C6=3/4 alpha^2 w, Lagrange multiplier L:
#   delta = -tr(L R(T_loc))/2 + tr(L dT B dT)/2.  tau = pair threshold, eps = strong energy/bead.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_sylvester
from pyscf import gto, scf, mp, ao2mo
from pyscf.cc import ccsd
scf.hf.MUTE_CHKFILE = True
KCAL = sc.physical_constants['Hartree energy'][0]*sc.N_A/(1000*sc.calorie)
print(f"1 Eh = {KCAL:.3f} kcal/mol; 1 kcal/mol = {1/KCAL:.4e} Eh")
print(f"|E_c| at which 0.1 percent is 1 kcal/mol = {1000/KCAL:.4f} Eh")

# ---------------- ammonia stacks ----------------
RNH, ANG, RNN, RCUT = 1.01, 107.0, 4.5, 5.0

def boys(r):
    n = r.shape[1]; U = np.eye(n); r = r.copy()
    for sweep in range(100):
        big = 0.0
        for s in range(n):
            for t in range(s):
                d = (r[:, s, s]-r[:, t, t])/2; x = r[:, s, t]
                g = 0.25*np.arctan2(2*d@x, d@d-x@x); big = max(big, abs(g))
                G = np.array([[np.cos(g), -np.sin(g)], [np.sin(g), np.cos(g)]])
                U[:, [s, t]] = U[:, [s, t]]@G
                r[:, :, [s, t]] = r[:, :, [s, t]]@G
                r[:, [s, t], :] = G.T@r[:, [s, t], :]
        if big < 1e-8:
            break
    return U, np.einsum('xii->ix', r)

def pairs(X, Y):
    return np.einsum('ijab,ijab->ij', 2*X-X.transpose(0, 1, 3, 2), Y)

def ammonia(offsets, do_cc=False, canonical=False):
    rho = 2*RNH*np.sin(np.radians(ANG/2))/np.sqrt(3); h = np.sqrt(RNH**2-rho**2)
    atoms = []
    for x, z in offsets:
        atoms.append(('N', (x, 0, z)))
        atoms += [('H', (x+rho*np.cos(p), rho*np.sin(p), z-h)) for p in 2*np.pi*np.arange(3)/3]
    mol = gto.M(atom=atoms, basis='6-31g', verbose=0)
    mf = scf.RHF(mol); mf.chkfile = None
    mf._eri = mol.intor('int2e', aosym='s8')
    mf.conv_tol = 1e-11; mf.conv_tol_grad = 1e-8; mf.max_cycle = 100
    mf.kernel(); assert mf.converged
    nc = len(offsets); no = mol.nelectron//2; C = mf.mo_coeff
    Co, Cv = C[:, nc:no], C[:, no:]
    U, cen = boys(np.einsum('pi,xpq,qj->xij', Co, mol.intor('int1e_r'), Co, optimize=True))
    Cl = Co@U; o, v = Cl.shape[1], Cv.shape[1]
    foo = U.T@np.diag(mf.mo_energy[nc:no])@U
    evv = mf.mo_energy[no:, None]+mf.mo_energy[None, no:]
    K = ao2mo.general(mf._eri, (Cl, Cv, Cl, Cv), compact=False)
    K = np.ascontiguousarray(K.reshape(o, v, o, v).transpose(0, 2, 1, 3))
    keep = np.linalg.norm(cen[:, None]-cen[None], axis=2) < RCUT
    assert keep.sum() == 16*nc          # kept pairs are the intramolecular ones
    W = ~keep; k4 = keep[:, :, None, None]
    def applyD(T):
        return (evv*T-(foo@T.reshape(o, -1)).reshape(T.shape)
                - np.matmul(foo, T.reshape(o, o, -1)).reshape(T.shape))
    f = np.diag(foo); den = evv-(f[:, None]+f[None, :])[:, :, None, None]
    def lmp2(mask):
        T = -mask*K/den
        for it in range(200):
            step = mask*(K+applyD(T))/den; T = T-step
            if abs(step).max() < 1e-12:
                return T
        raise RuntimeError('LMP2 not converged')
    T, Tl = lmp2(np.ones((o, o, 1, 1))), lmp2(k4*1.0)
    e2 = pairs(T, K)
    out = dict(hf=mf.e_tot, mp2=e2.sum(), d2=pairs(Tl, K).sum()-e2.sum(), w2=e2[W].sum(),
               nw=int(W.sum())//2)
    assert abs(out['mp2']-mp.MP2(mf, frozen=nc).kernel()[0]) < 1e-7
    dT = Tl-T
    assert abs(pairs(dT, applyD(dT)).sum()-out['d2']) < 1e-10
    assert abs(-out['w2']-pairs(T, applyD(Tl))[W].sum()-out['d2']) < 1e-10
    assert out['d2'] > 0 or nc == 1
    if do_cc:
        def make(coeff):
            m = ccsd.CCSD(mf, frozen=nc, mo_coeff=coeff)
            m.incore_complete = True; m.async_io = False
            m.conv_tol = 1e-9; m.conv_tol_normt = 1e-6; m.max_cycle = 100
            return m
        m = make(np.hstack([C[:, :nc], Cl, Cv])); eris = m.ao2mo()
        ec, t1, t2 = m.kernel(np.zeros((o, v)), T.copy(), eris); assert m.converged
        e = pairs(t2+np.einsum('ia,jb->ijab', t1, t1), K)
        assert abs(e.sum()-ec) < 1e-7
        if canonical:
            assert abs(make(C).kernel()[0]-ec) < 1e-7
        def masked(a, b, er):
            a, b = ccsd.update_amps(m, a, b, er)
            return a, b*k4
        m.update_amps = masked
        el = m.kernel(t1.copy(), t2*k4, eris)[0]; assert m.converged
        es = abs(e+e.T)
        out.update(cc=ec, d=el-ec, w=e[W].sum(), wmax=es[W].max() if W.any() else 0.0,
                   smin=es[keep & ~np.eye(o, dtype=bool)].min())
    return out

print(f"NH3: r={RNH} A, angle={ANG} deg, N-N={RNN} A, centroid cut={RCUT} bohr, fc-CCSD/6-31G")
S = {n: ammonia([(0, RNN*k) for k in range(n)], True, n == 2) for n in (1, 2, 3)}
print(f"n=1: E_c(MP2)={S[1]['mp2']:.6f} Eh, E_c(CCSD)={S[1]['cc']:.6f} Eh, dropped pairs {S[1]['nw']}")
assert abs(S[1]['d']) < 1e-8
for n in (2, 3):
    s = S[n]; s['res'] = s['d']+s['w2']
    bind = s['hf']+s['cc']-n*(S[1]['hf']+S[1]['cc'])
    print(f"n={n}: E_c(MP2)={s['mp2']:.6f} Eh, E_c(CCSD)={s['cc']:.6f} Eh, dropped pairs {s['nw']}")
    print(f"  |e| largest dropped {s['wmax']:.2e} Eh, smallest kept i!=j {s['smin']:.2e} Eh")
    print(f"  MP2: delta={s['d2']:.4e} Eh, -sum_W e={-s['w2']:.4e} Eh")
    print(f"  CCSD: delta={s['d']:.4e} Eh, -sum_W e={-s['w']:.4e} Eh, f={100*(1+s['d']/s['cc']):.4f} %")
    print(f"  association: canonical {bind*KCAL:.4f}, local error {s['d']*KCAL:.4f} kcal/mol")
    print(f"  residual after MP2 weak-pair correction {s['res']:.3e} Eh")
    assert s['d'] > 0 and 0.5 < s['d']/(-s['w']) < 1.5
print(f"CCSD delta(3)/delta(2) = {S[3]['d']/S[2]['d']:.3f}")
assert abs(S[3]['d']/S[2]['d']-2) < 0.2
assert abs(S[3]['res']-2*S[2]['res']) < 0.2*S[2]['d']
inc = S[3]['d']-S[2]['d']
nstar = 2+int(np.ceil((1/KCAL-S[2]['d'])/inc))
print(f"increment per added NH3 {inc:.4e} Eh; extrapolated long-chain f={100*(1-inc/abs(S[3]['cc']-S[2]['cc'])):.4f} %")
print(f"extrapolated chain length with error > 1 kcal/mol: n={nstar}")
two = ammonia([(0, 0), (0, RNN), (60, 0), (60, RNN)])
print(f"two dimers 60 A apart: MP2 delta ratio to one dimer = {two['d2']/S[2]['d2']:.5f}")
assert abs(two['d2']/S[2]['d2']-2) < 2e-3
d10, d14 = (ammonia([(0, 0), (0, R)])['d2'] for R in (10.0, 14.0))
slope = np.log(d14/d10)/np.log(1.4)
print(f"MP2 delta at 10 A {d10:.4e} Eh, at 14 A {d14:.4e} Eh, log slope {slope:.3f}")
assert abs(slope+6) < 0.3      # higher multipoles shift the slope at finite R

# ---------------- oscillator chain, extended and folded ----------------
ALPHA, OM, SP, EPS, TAU = 10.0, 0.5, 7.0, -0.2, 1e-5
C6 = 0.75*ALPHA**2*OM
line = lambda n: SP*np.c_[np.arange(n), np.zeros(n), np.zeros(n)]
cube = lambda L: SP*np.indices((L, L, L)).reshape(3, -1).T.astype(float)

def model(X, tau, alpha=ALPHA, lagr=False):
    n = len(X); d = X[:, None]-X[None]; eye = np.eye(n, dtype=bool)
    R = np.where(eye, 1.0, np.linalg.norm(d, axis=2)); u = d/R[:, :, None]
    Td = (np.eye(3)-3*u[..., :, None]*u[..., None, :])/R[..., None, None]**3
    Td[eye] = 0
    Td = Td.transpose(0, 2, 1, 3).reshape(3*n, 3*n); B = alpha*OM/2*Td
    keep = eye | (C6/R**6 >= tau)       # the pair list always uses the reference C6
    def ccd(mask):
        T = np.zeros_like(B)
        for it in range(200):
            BT = B@T; Tn = -mask*(B+BT+BT.T+T@BT)/(2*OM)
            ch = abs(Tn-T).max(); T = Tn
            if ch < 1e-13:
                return T
        raise RuntimeError('CCD not converged')
    exact = 0.5*np.sum(OM*np.sqrt(1+alpha*np.linalg.eigvalsh(Td))-OM)
    Tl = ccd(np.kron(keep, np.ones((3, 3)))); delta = 0.5*np.sum(B*Tl)-exact
    if lagr:
        T = ccd(1.0); assert abs(0.5*np.sum(B*T)-exact) < 1e-11
        A = OM*np.eye(3*n)+B; dT = Tl-T
        L = solve_sylvester(A+B@T, A+T@B, -B)
        lead = -0.5*np.trace(L@(B+A@Tl+Tl@A+Tl@B@Tl)); rest = 0.5*np.trace(L@dT@B@dT)
        assert abs(lead+rest-delta) < 1e-11 and abs(rest) < 0.05*delta
        print(f"cube N={n}: delta={delta:.5e} Eh, Lagrangian lead {lead:.5e} Eh, rest {rest:.2e} Eh")
    return dict(E=exact, d=delta, nw=int((~keep).sum())//2,
                s2=0.75*alpha**2*OM*0.5*np.sum(R[~keep]**-6.0), f=1+delta/(n*EPS+exact))

print(f"model: alpha={ALPHA} bohr^3, w={OM} Eh, a={SP} bohr, eps={EPS} Eh, C6={C6} Eh bohr^6")
print("C6/R^6 at a, sqrt2 a, sqrt3 a, 2a (Eh):", *[f"{C6/(SP*SP*m)**3:.3e}" for m in (1, 2, 3, 4)])
model(cube(3), TAU, lagr=True)
for name, X in (('line', line(27)), ('cube', cube(3))):
    m = model(X, TAU, ALPHA/100)
    print(f"{name} N=27, alpha/100: delta / sum_W C6/R^6 = {m['d']/m['s2']:.4f}")
    assert abs(m['d']/m['s2']-1) < 0.01
l20, l40, l60 = (model(line(n), TAU)['d'] for n in (20, 40, 60))
print(f"line delta N=20,40,60: {l20:.4e} {l40:.4e} {l60:.4e} Eh; per bead {(l60-l40)/20:.4e} Eh")
print(f"control 2 line40 -> line20 + line60: error {l20+l60-2*l40:.1e} Eh")
assert abs(l20+l60-2*l40) < 1e-3*l20 and l60 > 2.5*l20
fold = {}
for L, tau in ((3, TAU), (4, TAU), (5, TAU), (5, 1e-4), (5, 1e-6)):
    a, b = model(line(L**3), tau), model(cube(L), tau)
    fold[L, tau] = (b['d']-a['d'], a['f'], b['f'])
    assert a['d'] > 0 and b['d'] > 0
    print(f"N={L**3} tau={tau:.0e} Eh: dropped line {a['nw']}, cube {b['nw']}; "
          f"f line {100*a['f']:.4f} %, cube {100*b['f']:.4f} %")
    print(f"  delta line {a['d']:.4e}, cube {b['d']:.4e} Eh; sum_W C6/R^6 {a['s2']:.4e}, {b['s2']:.4e} Eh")
    print(f"  folding: exact {(b['E']-a['E'])*KCAL:.2f}, error {(b['d']-a['d'])*KCAL:.3f}, "
          f"corrected error {(b['d']-b['s2']-a['d']+a['s2'])*KCAL:.3f} kcal/mol")
assert fold[5, TAU][0]*KCAL > 1 and min(fold[5, TAU][1:]) > 0.999
assert 0 < fold[3, TAU][0] < fold[4, TAU][0] < fold[5, TAU][0]
assert fold[5, 1e-6][0] < fold[5, TAU][0] < fold[5, 1e-4][0]

# ---------------- continuum tail against explicit lattice sums (lengths in units of a) ------
g = np.arange(-50, 51.0); r2 = (g[:, None, None]**2+g[None, :, None]**2+g[None, None, :]**2).ravel()
r2 = r2[(r2 > 0) & (r2 <= 2500)]; rc = 15.5
ratio3 = 0.5*np.sum(r2[r2 > rc**2]**-3.0)/(2*np.pi/3*(rc**-3-50.0**-3))
ratio1 = np.sum(np.arange(16, 5000.0)**-6)/(1/(5*rc**5))
print(f"lattice/continuum tail at Rc={rc} a: bulk {ratio3:.4f}, line {ratio1:.4f}")
assert abs(ratio3-1) < 0.04 and abs(ratio1-1) < 0.02   # shell-count fluctuations
u6 = C6/SP**6
bulk = u6*(0.5*np.sum(r2[u6/r2**3 < TAU]**-3.0)+2*np.pi/3*50.0**-3)
cont = 2*np.pi/3*SP**-3*np.sqrt(C6*TAU)
lin = u6*np.sum(np.arange(2, 5000.0)**-6)
print(f"tau={TAU:.0e} Eh: Rc={(C6/TAU)**(1/6):.3f} bohr; second-order loss per bead:")
print(f"  bulk lattice {bulk:.3e} Eh, bulk continuum {cont:.3e} Eh, line {lin:.3e} Eh")
print(f"  bulk loss / |eps| = {100*bulk/abs(EPS):.4f} %; bulk/line = {bulk/lin:.2f}")
print("PASS")
```

Printed output:

```
1 Eh = 627.509 kcal/mol; 1 kcal/mol = 1.5936e-03 Eh
|E_c| at which 0.1 percent is 1 kcal/mol = 1.5936 Eh
NH3: r=1.01 A, angle=107.0 deg, N-N=4.5 A, centroid cut=5.0 bohr, fc-CCSD/6-31G
n=1: E_c(MP2)=-0.115560 Eh, E_c(CCSD)=-0.128356 Eh, dropped pairs 0
n=2: E_c(MP2)=-0.231139 Eh, E_c(CCSD)=-0.256718 Eh, dropped pairs 16
  |e| largest dropped 6.18e-06 Eh, smallest kept i!=j 9.19e-03 Eh
  MP2: delta=4.7823e-05 Eh, -sum_W e=4.7467e-05 Eh
  CCSD: delta=5.1720e-05 Eh, -sum_W e=5.7602e-05 Eh, f=99.9799 %
  association: canonical -1.2701, local error 0.0325 kcal/mol
  residual after MP2 weak-pair correction 4.253e-06 Eh
n=3: E_c(MP2)=-0.346709 Eh, E_c(CCSD)=-0.385067 Eh, dropped pairs 48
  |e| largest dropped 6.27e-06 Eh, smallest kept i!=j 9.19e-03 Eh
  MP2: delta=9.6520e-05 Eh, -sum_W e=9.5806e-05 Eh
  CCSD: delta=1.0444e-04 Eh, -sum_W e=1.1629e-04 Eh, f=99.9729 %
  association: canonical -2.7484, local error 0.0655 kcal/mol
  residual after MP2 weak-pair correction 8.638e-06 Eh
CCSD delta(3)/delta(2) = 2.019
increment per added NH3 5.2724e-05 Eh; extrapolated long-chain f=99.9589 %
extrapolated chain length with error > 1 kcal/mol: n=32
two dimers 60 A apart: MP2 delta ratio to one dimer = 2.00000
MP2 delta at 10 A 3.5721e-07 Eh, at 14 A 4.7666e-08 Eh, log slope -5.986
model: alpha=10.0 bohr^3, w=0.5 Eh, a=7.0 bohr, eps=-0.2 Eh, C6=37.5 Eh bohr^6
C6/R^6 at a, sqrt2 a, sqrt3 a, 2a (Eh): 3.187e-04 3.984e-05 1.181e-05 4.980e-06
cube N=27: delta=4.28744e-04 Eh, Lagrangian lead 4.29012e-04 Eh, rest -2.68e-07 Eh
line N=27, alpha/100: delta / sum_W C6/R^6 = 1.0024
cube N=27, alpha/100: delta / sum_W C6/R^6 = 1.0002
line delta N=20,40,60: 1.2802e-04 2.7141e-04 4.1480e-04 Eh; per bead 7.1695e-06 Eh
control 2 line40 -> line20 + line60: error 1.0e-10 Eh
N=27 tau=1e-05 Eh: dropped line 325, cube 193; f line 99.9967 %, cube 99.9921 %
  delta line 1.7821e-04, cube 4.2874e-04 Eh; sum_W C6/R^6 1.3749e-04, 4.1134e-04 Eh
  folding: exact -7.56, error 0.157, corrected error -0.015 kcal/mol
N=64 tau=1e-05 Eh: dropped line 1953, cube 1548; f line 99.9965 %, cube 99.9857 %
  delta line 4.4348e-04, cube 1.8368e-03 Eh; sum_W C6/R^6 3.4202e-04, 1.7902e-03 Eh
  folding: exact -22.58, error 0.874, corrected error -0.034 kcal/mol
N=125 tau=1e-05 Eh: dropped line 7626, cube 6714; f line 99.9965 %, cube 99.9810 %
  delta line 8.8082e-04, cube 4.7836e-03 Eh; sum_W C6/R^6 6.7923e-04, 4.7082e-03 Eh
  folding: exact -49.98, error 2.449, corrected error -0.079 kcal/mol
N=125 tau=1e-04 Eh: dropped line 7626, cube 7450; f line 99.9965 %, cube 99.9008 %
  delta line 8.8082e-04, cube 2.4912e-02 Eh; sum_W C6/R^6 6.7923e-04, 2.6855e-02 Eh
  folding: exact -49.98, error 15.080, corrected error -1.346 kcal/mol
N=125 tau=1e-06 Eh: dropped line 7503, cube 5193; f line 99.9997 %, cube 99.9965 %
  delta line 8.6888e-05, cube 8.8883e-04 Eh; sum_W C6/R^6 6.6643e-05, 9.0166e-04 Eh
  folding: exact -49.98, error 0.503, corrected error -0.021 kcal/mol
lattice/continuum tail at Rc=15.5 a: bulk 1.0054, line 0.9948
tau=1e-05 Eh: Rc=12.464 bohr; second-order loss per bead:
  bulk lattice 9.652e-05 Eh, bulk continuum 1.182e-04 Eh, line 5.528e-06 Eh
  bulk loss / |eps| = 0.0483 %; bulk/line = 17.46
PASS
```
